# Fano factor of a double barrier from the Breit-Wigner line

## A symmetric barrier pair

Suppose electrons reach a barrier structure one by one, and each passes independently with a probability $T$ that depends on its energy. One attempt contributes $T$ to the mean count and $T(1-T)$ to its variance. Over many energies the ratio of variance to mean is

$$F=\frac{\int T(1-T)\,dE}{\int T\,dE}=1-\frac{\int T^2dE}{\int T\,dE}.$$

For two equal barriers around one level, the transmission is $T=1/(1+u^2)$, where $u$ is the distance from the level in units of the half width. Since $\int du/(1+u^2)=\pi$ and $\int du/(1+u^2)^2=\pi/2$ over the whole line, $F=1/2$. Electrons at the centre of the line pass without noise, those in the tails pass rarely and almost at random, and the average is one half. For unequal barriers the peak is lower and the ratio $F$ is larger.

## Statement

Let $e>0$ be the elementary charge, $h=2\pi\hbar$, $I$ the mean current and $S$ its one-sided zero-frequency spectral density. The Fano factor is $F=S/(2eI)$, so independent random transfers of charge $e$ give $F=1$.

**Theorem.** A spin-degenerate level $E_0$ escapes to the left and right leads at rates $G_L/\hbar$ and $G_R/\hbar$. Put $G=G_L+G_R$. Assume that

1. electrons are independent and scatter elastically;
2. the level is isolated, each barrier transmits weakly, and the widths are constant across the line;
3. the left lead is filled and the right lead empty throughout an energy window whose edges lie many $G$ and many $k_BT_e$ from $E_0$, with $T_e$ the temperature.

Then, to leading order in $G$ over the window width,

$$I=\frac{2e}{\hbar}\frac{G_LG_R}{G},\qquad F=\frac{G_L^2+G_R^2}{(G_L+G_R)^2}.$$

The proof needs the line shape, the noise formula and two integrals.

## The line shape

**Lemma 1.** Under assumptions 1 and 2,

$$T(E)=\frac{G_LG_R}{(E-E_0)^2+G^2/4}.$$

*Proof.* Cut the structure at a plane in the well and normalize waves to unit flux. Let $t_L,t_R$ be the transmission amplitudes of the two parts and $r_L,r_R$ their reflection amplitudes seen from the plane. For a unit wave from the left, the right-moving amplitude $a$ and left-moving amplitude $b$ at the plane obey

$$a=t_L+r_Lb,\qquad b=r_Ra .$$

Hence $a=t_L/(1-r_Lr_R)$. The outgoing amplitude is $t_Ra$, so with $T_{L}=|t_{L}|^2$ and $T_R=|t_R|^2$,

$$T=\frac{T_LT_R}{|1-r_Lr_R|^2}.$$

Write $r_Lr_R=\rho e^{i\phi}$. Flux conservation gives $\rho=\sqrt{(1-T_L)(1-T_R)}\simeq1-(T_L+T_R)/2$. The denominator is

$$|1-\rho e^{i\phi}|^2=(1-\rho)^2+4\rho\sin^2(\phi/2).$$

Resonance is $\phi(E_0)=0$ modulo $2\pi$. Near it $\phi\simeq\phi'(E-E_0)$ and $\rho\simeq1$ in the second term, so the denominator becomes $(T_L+T_R)^2/4+\phi'^2(E-E_0)^2$. Dividing numerator and denominator by $\phi'^2$ gives the lemma, with

$$G_L=T_L/\phi',\qquad G_R=T_R/\phi' .\qquad\blacksquare$$

These are the escape widths. A wave packet that acquires the phase $\phi(E)$ is delayed by $\hbar\phi'$, which is the time of one round trip. Each trip loses the probability $T_L$ to the left, so the loss rate is $T_L/(\hbar\phi')=G_L/\hbar$, and likewise on the right.

## The noise formula

**Lemma 2.** If the left lead is filled and the right lead empty in the window,

$$I=\frac{2e}{h}\int T\,dE,\qquad S=\frac{4e^2}{h}\int T(1-T)\,dE .$$

*Proof.* Take one spin. Let $M_{xj}$ be the amplitude for an electron that starts in the filled left state $j$ to be at the right-lead site $x$ after time $t$. Then $\langle c_y^\dagger c_x\rangle=C_{xy}$ with $C=MM^\dagger$, and the number $N=\sum_xc_x^\dagger c_x$ has mean $\operatorname{Tr}C$. The state is a Slater determinant, so Wick's theorem gives

$$\langle N^2\rangle-\langle N\rangle^2=\sum_{xy}\langle c_x^\dagger c_y\rangle\langle c_xc_y^\dagger\rangle
=\sum_{xy}C_{yx}(\delta_{xy}-C_{xy})=\operatorname{Tr}(C-C^2).$$

It remains to find the eigenvalues of $C$. A lead of length $\ell$ has $\ell\,dk/2\pi$ right-moving states in $dk$. Those arriving within $t$ fill a length $\ell=vt$, and $v\,dk=dE/\hbar$, so their number is $t\,dE/h$. For long $t$ they can be taken as orthogonal packets of sharp energy. Elastic scattering sends each into its own outgoing packet with probability $T(E)$, which is then an eigenvalue of $C$. Packets cut by the ends of the time interval give corrections that grow more slowly than $t$. Therefore

$$\langle N\rangle=\frac th\int T\,dE,\qquad \operatorname{var}N=\frac th\int T(1-T)\,dE .$$

Two spins double both. The current is $e\langle N\rangle/t$. For a one-sided density the charge variance is $e^2\operatorname{var}N=St/2$, so $S=2e^2\operatorname{var}N/t$. $\blacksquare$

Energies at which both leads are filled add nothing at zero temperature: the outgoing packet on the right is then occupied with probability $T+(1-T)=1$ and does not fluctuate.

## Proof of the theorem

Put $u=2(E-E_0)/G$, so that $dE=(G/2)\,du$ and

$$T=\frac{T_0}{1+u^2},\qquad T_0=\frac{4G_LG_R}{G^2}.$$

The derivative

$$\frac{d}{du}\frac{u}{1+u^2}=\frac{1-u^2}{(1+u^2)^2}=\frac{2}{(1+u^2)^2}-\frac1{1+u^2}$$

shows that

$$\int\frac{du}{(1+u^2)^2}=\frac12\left[\frac{u}{1+u^2}+\arctan u\right].$$

When the window edges are far away, the limits may be sent to $\pm\infty$:

$$\int T\,dE=\frac G2T_0\pi=\frac{2\pi G_LG_R}{G},\qquad
\int T^2dE=\frac G2T_0^2\frac\pi2=\frac{4\pi G_L^2G_R^2}{G^3}.$$

The first integral and Lemma 2 give $I=(2e/h)(2\pi G_LG_R/G)=(2e/\hbar)G_LG_R/G$. Their ratio gives

$$F=1-\frac{2G_LG_R}{G^2}=\frac{G_L^2+2G_LG_R+G_R^2-2G_LG_R}{G^2}=\frac{G_L^2+G_R^2}{G^2}.\qquad\blacksquare$$

Equivalently, $F=\tfrac12+(G_L-G_R)^2/(2G^2)$. Within the theorem $F$ therefore lies between $1/2$, for equal widths, and $1$, approached when one barrier controls the current.

## How wide the window must be

**Corollary.** At zero temperature, for a window with edges $u_1<u_2$,

$$F=1-\frac{2G_LG_R}{G^2}\left[1+\frac{\dfrac{u_2}{1+u_2^2}-\dfrac{u_1}{1+u_1^2}}{\arctan u_2-\arctan u_1}\right].$$

This follows from the antiderivatives above, taken between finite limits. Three cases show its content.

*Wide, centred window.* For width $W$ the edges are $\pm U$ with $U=W/G$. The numerator of the fraction tends to $2/U$ and the denominator to $\pi$, so

$$F\simeq\frac{G_L^2+G_R^2}{G^2}-\frac{4G_LG_R}{\pi GW}.$$

The correction is negative because the window cuts off the tails, where transmission is rare and noisy.

*Narrow window on resonance.* The fraction tends to $1$, and $F\to1-T_0=(G_L-G_R)^2/G^2$. Equal barriers then give no noise at this order, in contrast with the value $1/2$ of the wide window.

*Window beginning at the level.* For $u_1=0$ and $u_2\to\infty$ the numerator vanishes, and $F$ has its wide-window value: half of a symmetric line has the same ratio of integrals as the whole. The current is halved.

## A chain with a finite band

A tight-binding chain shows what happens when the widths are not constant. Let both leads have hopping $1$, which sets the energy unit, and let a site at zero energy couple to them by $t_L$ and $t_R$ (now real hoppings). Write $E=z+1/z$ with $z=e^{-ik}$ and $0<k<\pi$. The velocity of $z^n$ is positive. The lead equations hold up to the first lead sites if the wave, continued to $n=0$, equals the coupling times the site amplitude $d$:

$$\psi_n=z^n+rz^{-n},\quad 1+r=t_Ld\quad(n<0);\qquad \psi_n=sz^n,\quad s=t_Rd\quad(n>0).$$

Hence $\psi_{-1}=z^{-1}+rz=z^{-1}-z+t_Ldz$ and $\psi_1=t_Rdz$. Inserting them in $Ed=t_L\psi_{-1}+t_R\psi_1$, with $\lambda=t_L^2+t_R^2$, gives

$$s=\frac{t_Lt_R(z^{-1}-z)}{E-\lambda z},\qquad
T=|s|^2=\frac{t_L^2t_R^2(4-E^2)}{(1-\lambda)E^2+\lambda^2}.$$

Here $|z^{-1}-z|^2=4\sin^2k=4-E^2$ and $|E-\lambda z|^2=E^2-2\lambda E\cos k+\lambda^2$ with $2\cos k=E$. Near $E=0$ this is the Breit-Wigner line with $G_L=2t_L^2$, $G_R=2t_R^2$ and $G=2\lambda$.

Let the whole band $-2<E<2$ be the window, and put $b^2=\lambda^2/(1-\lambda)$. Then

$$\int_{-2}^{2}\frac{4-E^2}{E^2+b^2}dE=(4+b^2)\frac2b\arctan\frac2b-4=\frac{4\pi}{b}-8+O(b).$$

The integral of the squared fraction is $8\pi/b^3$ up to a relative correction of order $b^2$. The ratio $\int T^2/\int T$ is thus enlarged by the factor $1+2b/\pi$. With $F_\infty$ the wide-window value and $b\simeq\lambda=G/2$,

$$F\simeq F_\infty-(1-F_\infty)\frac G\pi .$$

For $t_L=0.20$ and $t_R=0.15$ the widths are $0.0800$ and $0.0450$, and $F_\infty=0.5392$. The estimate is $0.5392-0.4608\times0.125/\pi=0.5209$.

The count can also be followed in time without the scattering argument. With 300 sites in each lead, the left lead initially full and all else empty, numerical diagonalization gives $M$ at any time. The growth of $\operatorname{Tr}(C-C^2)$ divided by that of $\operatorname{Tr}C$, between times $120$ and $280$ in units of $\hbar$ over the hopping, is $0.5209$. Numerical integration of the chain's $T(E)$ gives the same four digits. This supports Lemma 2, and the shift from $0.5392$ is the finite-band effect just derived.

## The value of $F$ does not prove coherence

**Proposition.** A classical two-step process, in which an empty level fills at rate $G_L/\hbar$ and then empties to the right at rate $G_R/\hbar$, has the Fano factor of the theorem.

*Proof.* One cycle is the sum of two independent exponential times. Its mean $\bar\tau$ and variance $\sigma^2$ are

$$\bar\tau=\hbar\left(\frac1{G_L}+\frac1{G_R}\right),\qquad
\sigma^2=\hbar^2\left(\frac1{G_L^2}+\frac1{G_R^2}\right).$$

The duration of $N$ cycles fluctuates with variance $N\sigma^2$. At fixed long time this becomes a count fluctuation $\delta N=-\delta t/\bar\tau$, so $\operatorname{var}N/N=\sigma^2/\bar\tau^2$. Multiplying numerator and denominator by $G_L^2G_R^2$ gives $(G_L^2+G_R^2)/(G_L+G_R)^2$. $\blacksquare$

Noise below the Poisson value shows here that a filled level blocks the next entry. It does not distinguish this process from coherent tunnelling.

## Large-area wells and temperature

In a planar well with conserved transverse momentum, each transverse state is a separate channel. Let $D=m/(\pi\hbar^2)$ be the density of transverse states per area and energy, both spins included, with $m$ the effective mass, and let $\mu$ be the emitter Fermi level. At zero temperature $D(\mu-E_0)/2$ orbital channels per area conduct, so

$$J=\frac{eD(\mu-E_0)}{\hbar}\frac{G_LG_R}{G}.$$

Currents and variances both add, so $F$ is unchanged when $G\ll\mu-E_0$ and the level also lies many $G$ above the emitter band edge.

At finite temperature, with an empty collector, an outgoing packet is occupied with probability $Tf$, where $f$ is the Fermi function at the total energy $E+\varepsilon$ and $\varepsilon$ is the transverse energy. Its variance is $Tf-T^2f^2$. Integrating over the narrow line and then over $\varepsilon$ gives

$$F=1-\frac{2G_LG_R}{G^2}\,\frac{\int_0^\infty f^2d\varepsilon}{\int_0^\infty f\,d\varepsilon}.$$

Now $f^2=f-f(1-f)$ and $f(1-f)=-k_BT_e\,df/d\varepsilon$. With $x=(\mu-E_0)/k_BT_e$ and $f_0=1/(1+e^{-x})$, the integrals are $\int f\,d\varepsilon=k_BT_e\ln(1+e^x)$ and $\int f(1-f)d\varepsilon=k_BT_ef_0$. Therefore

$$F=1-\frac{2G_LG_R}{G^2}\left[1-\frac{f_0}{\ln(1+e^x)}\right].$$

For large $x$ the bracket is $1-1/x$. For large negative $x$ it vanishes and $F\to1$: when few states are occupied, blocking is rare.

## Charge in the well

Electrons in the well repel and raise the level. Let $n$ be their number per area and $C$ the capacitance per area from the well to both electrodes, held at fixed potentials. Assume that the level follows the potential energy of the well fully, so that $\delta E_0=e^2\delta n/C$ (with $C$ in SI units). Neglect the change of $G_L$ and $G_R$ as the level moves. In a rate description, entry and exit then proceed at

$$\frac{G_L}{\hbar}\left[D(\mu-E_0)-n\right],\qquad \frac{G_R}{\hbar}n .$$

A fluctuation $\delta n$ lowers the entry rate by $A\,\delta n/\hbar$, where $A=G_L(1+\kappa)$ and $\kappa=e^2D/C$. Let $\xi_L,\xi_R$ be the independent random parts of the two rates. Their spectral densities are equal, because the mean rates are equal. At zero frequency entry and exit balance:

$$-A\,\delta n/\hbar+\xi_L=G_R\,\delta n/\hbar+\xi_R .$$

Solving for $\delta n$, the exit fluctuation is

$$\frac{G_R\delta n}{\hbar}+\xi_R=\frac{G_R\xi_L+A\xi_R}{A+G_R},
\qquad\text{so}\qquad F=\frac{A^2+G_R^2}{(A+G_R)^2}.$$

Charging replaces $G_L$ by $A$ in the Fano factor. This keeps $F\le1$ only because the widths are held fixed. Near the emitter band edge $G_L$ grows quickly as the level rises, added charge can then increase the entry rate, the effective $A$ turns negative and $F$ exceeds $1$. Such enhanced noise is observed in diodes biased into negative differential resistance. For $\kappa=0$ the theorem returns. Since $F$ depends on how far $A/G_R$ is from $1$ on a logarithmic scale, charging raises it if $G_R^2<(1+\kappa)G_L^2$ and lowers it if the inequality is reversed, for $\kappa>0$.

## A resonant tunnelling diode

Take rough parameters of a GaAs/AlGaAs diode: effective mass $0.067$ electron masses, barriers $0.25$ eV high, and a left barrier, well and right barrier of $5$, $5$ and $8$ nm. A drop of $0.15$ V is spread linearly over them, a mean field of $0.083$ MV/cm. The emitter Fermi energy is $40$ meV.

The Schrödinger equation was solved by matching waves across slices $0.1$ nm thick. The reflections at the middle of the well, used as in Lemma 1, give $E_0=19.36$ meV above the emitter band edge, $G_L=0.1010$ meV and $G_R=0.0794$ meV. Thus

$$F=\frac{0.1010^2+0.0794^2}{0.1804^2}=0.507 .$$

The widths are good to about $0.2\%$: solving the linear potential exactly with Airy functions and taking the widths from the complex pole gives $0.1012$ and $0.0795$ meV, a lifetime of $3.642$ ps and the same $F$. With the slice values the lifetime $\hbar/G$ is $3.649$ ps, and one transverse channel carries

$$I=\frac{2e}{\hbar/G}\frac{G_LG_R}{G^2}=21.6\ \text{nA},$$

with $S=2eIF=3.52\times10^{-27}$ A$^2$/Hz. The current density is $6.25\times10^3$ A/cm$^2$, or $6.25\times10^7$ A/m$^2$.

Integrating the computed transmission from the emitter band edge to the Fermi level gives $F=0.5072$. The constant-width formula for that window gives $0.5057$. The cause of the small difference was not tested, so the closer agreement with the wide-window value is not a measure of that formula's accuracy. A centred window of $1$, $10$ or $100$ widths $G$ would give $0.193$, $0.474$ or $0.504$, and a very narrow one $0.014$.

The neglected effects differ greatly in size. With the level, the widths and the emitter chemical potential held fixed, the thermal formula gives $0.516$ at $4.2$ K, $0.657$ at $77$ K and $0.798$ at $300$ K. Direct integration of the computed transmission with Fermi functions, over all transverse states, gives $0.505$ at zero temperature, $0.514$ at $4.2$ K and $0.656$ at $77$ K, so the narrow-line formula is slightly high. The value at $300$ K is only a rough guide: at fixed electron density the emitter chemical potential falls to about $23$ meV, and energies above $0.1$ eV carry about $12\%$ of the current. Including both, with an empty collector, gives about $0.87$. A barrier mass of $0.092$ instead of $0.067$ electron masses, at the same voltage, lowers $G_L$ to $0.0285$ meV and $G_R$ to $0.0167$ meV, but moves $F$ only to $0.534$, because $F$ depends on their ratio.

Charging is the largest of these corrections at low temperature. With relative permittivity $12.9$ and distances from the well centre to the electrodes of $7.5$ and $10.5$ nm, $C=2.61$ $\mu$F/cm$^2$ and $\kappa=1.72$. Then $A=2.72\times0.1010=0.275$ meV, and $F$ rises from $0.507$ to $0.652$ if the widths are held fixed and the level follows the well potential fully. Both assumptions are poor here. Let the added potential energy fall linearly from the well centre to the electrodes. For each meV at the centre, the level then rises by only about $0.84$ meV, while $G_L$ grows by about $2.7\%$ and $G_R$ by about $1.3\%$. Including these responses in the linearized rates at the same operating point reduces $F$ to about $0.56$. For this diode the independent-electron value is therefore not a reliable prediction, even when the window is wide and the temperature low.

Real devices also have phonon scattering, disorder, nonparabolic bands and an emitter accumulation layer, whose effects on $F$ are not computed here. The potential drop is prescribed, not found self-consistently. This matters: at the stated operating point the mean charge in the well would raise its potential by about $20$ meV, as much as the distance from the level to the Fermi level, so the operating point itself would move. Solving the same capacitance model self-consistently at $0.15$ V gives an added potential of about $11$ meV, a level near $29$ meV and $F\approx0.62$ with the width responses included. The result also depends strongly on bias: at a prescribed drop of $0.18$ V, with the level $6$ meV above the band edge, the linearized rates give $F\approx1.4$.
